\paragraph{The statement under comment.} A sheet of $N$ donors per unit area lies in InP(110) at a distance $\delta$ from a metal. It holds the Fermi level at the donor level while the metal work function $\phi_m$ runs through a window of width
\begin{equation}
W=\frac{q^2N\delta}{\epsilon_i},
\end{equation}
and outside this window the barrier follows $\phi_m$ with slope 1. Here $q>0$ is the elementary charge, $\epsilon_i$ is the permittivity between metal and sheet, and $W$ is an energy, so that $W/q$ is the window in volts.

\paragraph{What is being held.} The barrier is $\Phi=E_c-E_F$, taken at the plane of the donors. With no charge in or behind the plane it equals $\Phi_0=\phi_m-\chi$, where $\chi$ is the electron affinity. At fixed $\chi$, a window in $\phi_m$ is a window of the same width in $\Phi_0$. The donor level lies at a fixed depth $b=E_c-E_d$ below the band edge and moves with it. Hence
\begin{equation}
E_d-E_F=\Phi-b .
\end{equation}
A donor is neutral when filled and carries $+q$ when empty. At zero temperature the donors are therefore neutral for $\Phi<b$ and ionised for $\Phi>b$. Partial ionisation requires $\Phi=b$.

\paragraph{The sign of the dipole.} Let a fraction $y$ of the donors be ionised, with their charge spread evenly over the plane. The field behind the plane is set to zero. The charge $qNy$ and its countercharge on the metal then form a plate capacitor. The plane is at the higher electrostatic potential, so electron energies there fall:
\begin{equation}
\Phi=\Phi_0-Wy,\qquad 0\le y\le 1 .
\end{equation}
Donors can lower the barrier but cannot raise it. They resist an increase of $\Phi$ beyond $b$.

\paragraph{The smallest model: one level, one unknown.} Emptying a donor into the metal while the plane is still uncharged costs $E_F-E_d=b-\Phi_0$. The capacitor stores $(qNy)^2\delta/(2\epsilon_i)=NWy^2/2$ per unit area. The energy per donor is thus
\begin{equation}
u(y)=(b-\Phi_0)\,y+\tfrac12 Wy^2 .
\end{equation}
This is a convex parabola, and its minimum on $0\le y\le1$ is
\begin{equation}
y=\min\!\left[1,\max\!\left(0,\frac{\Phi_0-b}{W}\right)\right].
\end{equation}
Inserting $y$ into $\Phi=\Phi_0-Wy$ gives three branches:
\begin{equation}
\Phi=\begin{cases}
\Phi_0, & \Phi_0\le b,\\
b, & b\le\Phi_0\le b+W,\\
\Phi_0-W, & \Phi_0\ge b+W .
\end{cases}
\end{equation}
The window closes when the last donor is ionised. Beyond it the sheet is a fixed dipole, and the slope returns to 1.

\paragraph{Numbers for the model.} The relative permittivity of InP is 12.34 at 300 K (compiled value, Rakita 2019), and the model uses it for $\epsilon_i/\epsilon_0$. Assumed are $\delta=$ 0.5 nm, $b=$ 0.2 eV and $N=$ 0.5 nm$^{-2}$, where 1 nm$^{-2}$ is $10^{14}$ cm$^{-2}$. The window is then $W=$ 0.367 eV. Four chosen values of $\Phi_0$ visit all three branches:

\begin{center}
\begin{tabular}{cccl}
$\Phi_0$ (eV) & $y$ & $\Phi$ (eV) & branch\\ \hline
0.1 & 0 & 0.100 & neutral, slope 1\\
0.3 & 0.27 & 0.200 & pinned\\
0.5 & 0.82 & 0.200 & pinned\\
0.8 & 1.00 & 0.433 & ionised, slope 1
\end{tabular}
\end{center}

\paragraph{How many donors for a wide window?} Solving the first equation for the density gives $N=\epsilon_iW/(q^2\delta)$. A window of 1 eV needs 1.36 nm$^{-2}$ in this model. To hold the level for every $\Phi_0$ from $b$ up to the band gap, 1.35 eV at 300 K (compiled value, Wing 2021), the sheet needs 1.57 nm$^{-2}$. The product $N\delta$ sets the window, so halving $\delta$ doubles the required density.

\paragraph{``Holds'' is a zero-temperature word.} At temperature $T$, let each donor have one empty state and two filled spin states, and let it respond to the average potential of the plane. Then
\begin{equation}
y=\frac{1}{1+2\exp[(b-\Phi)/k_BT]},\qquad \Phi_0=\Phi+Wy .
\end{equation}
This gives $\Phi_0$ in closed form for each $\Phi$. Differentiation yields
\begin{equation}
\frac{d\Phi}{d\Phi_0}=\frac{1}{1+Wy(1-y)/k_BT}\;\ge\;\frac{1}{1+W/4k_BT},
\end{equation}
with equality at $y=1/2$, where $\Phi=b+k_BT\ln2$. At 300 K the smallest slope is 0.220 for the sheet of the table and 0.0937 for a window of 1 eV. The curve is flat in the limit $W/k_BT\to\infty$. The offset between the two outer branches remains $W$ at any temperature, because $y$ still runs from 0 to 1.

\paragraph{The general statement.} Let there also be charge $\sigma_r(\Phi)$ per unit area in or behind the plane, fixed by $\Phi$ and not decreasing with it. Gap states and, at fixed doping, temperature and bias, the depletion charge of an $n$-type semiconductor are of this kind. The barrier then obeys
\begin{equation}
\Phi_0=\Phi+\frac{q\delta}{\epsilon_i}\,\sigma_r(\Phi)+Wy .
\end{equation}
At zero temperature $\Phi=b$ throughout the window, so $\sigma_r$ has the same value at both ends. Subtracting the two ends, $y=0$ and $y=1$, leaves $W$. The extra charge moves the window without changing its width. The one-level model is the case $\sigma_r=0$.

\paragraph{What gap states do reduce.} Let the plane also contain a constant density $D$ of gap states per unit area and energy, neutral at $\Phi=\Phi_n$. Lowering $E_F$ empties states, so $\sigma_r=qD(\Phi-\Phi_n)$. With
\begin{equation}
S=\frac{1}{1+q^2D\delta/\epsilon_i}
\end{equation}
the general relation becomes
\begin{equation}
\Phi=S\Phi_0+(1-S)\Phi_n-SWy .
\end{equation}
Outside the window the slope is now $S$. For a given metal, fully ionised donors lower the barrier by $SW$ instead of $W$. The two statements agree: a barrier change of $SW$, divided by the slope $S$, is a work-function interval $W$.

For assumed values $D=$ 1 eV$^{-1}$ nm$^{-2}$ and $\Phi_n=$ 0.4 eV, $S=$ 0.577. The window runs from $\Phi_0=$ 0.053 eV to 0.420 eV, and its width is still 0.367 eV. At $\Phi_0=$ 0.8 eV, above the window, the gap states alone give a barrier of 0.631 eV. Adding the donors brings it to 0.419 eV, a shift of $SW=$ 0.212 eV.